# Strain Splitting of the Germanium L Valleys: Biaxial (001) versus Shear: a program that tests the result

```python
"""
Result under test: an L valley with unit axis n shifts under small strain by
    dE(n) = Xi_d * trace(strain) + Xi_u * n.strain.n
so strain diagonal in the cubic axes keeps the four L valleys degenerate, and
equal TENSOR shears e give E[111] - E(other three) = (8/3) * Xi_u * e.
Xi_d, Xi_u: dilation and uniaxial deformation potentials (eV).
zeta: internal displacement parameter of the two diamond sublattices.
The law is tested against diagonalization of a strained sp3s* tight-binding
crystal with rough germanium-like parameters. Lattice constant = 1 there.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import jn_zeros

I3 = np.eye(3)
SIGNS = np.array([[1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]], float)
AXES = SIGNS / np.sqrt(3)
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4
ALL_SHEARS = np.ones((3, 3)) - I3
XY_SHEAR = np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0]], float)

# Tight-binding energies in eV; hoppings scale as (bond length)**(-POWER)
E_S, E_P, E_X = -5.9, 1.6, 6.4
SS, SPS, XPS, PPS, PPP = -1.70, 2.37, 2.26, 2.85, -0.82
POWER = 3


def strained_bonds(strain, zeta):
    internal = -0.5 * zeta * np.array([strain[1, 2], strain[0, 2], strain[0, 1]])
    return BONDS @ (I3 + strain).T + internal


def levels(k_unstrained, strain, zeta):
    """All ten band energies at the k point carried along by the strain."""
    k = np.linalg.solve((I3 + strain).T, k_unstrained)
    hop = np.zeros((5, 5), complex)  # orbital order: s, px, py, pz, s*
    for d in strained_bonds(strain, zeta):
        r = np.linalg.norm(d)
        c = d / r
        t = np.zeros((5, 5))
        t[0, 0] = SS
        t[0, 1:4] = SPS * c
        t[1:4, 0] = -SPS * c
        t[4, 1:4] = XPS * c
        t[1:4, 4] = -XPS * c
        t[1:4, 1:4] = (PPS - PPP) * np.outer(c, c) + PPP * I3
        hop += np.exp(1j * (k @ d)) * t * (np.sqrt(3) / 4 / r) ** POWER
    onsite = np.diag([E_S, E_P, E_P, E_P, E_X])
    return np.linalg.eigvalsh(np.block([[onsite, hop], [hop.conj().T, onsite]]))


def valley_energy(v, strain, zeta):
    return levels(np.pi * SIGNS[v], strain, zeta)[4]


def slope(v, pattern, zeta, h=1e-4):
    """Derivative of a valley energy with respect to the size of a strain."""
    return (valley_energy(v, h * pattern, zeta)
            - valley_energy(v, -h * pattern, zeta)) / (2 * h)


# Symmetry: a threefold axis leaves exactly two symmetric tensor invariants
a, b, c, d, e_, f = unknowns = sp.symbols("a b c d e f")
tensor = sp.Matrix([[a, d, e_], [d, b, f], [e_, f, c]])
rotation = sp.Matrix([[0, 0, 1], [1, 0, 0], [0, 1, 0]])
conditions = list(rotation * tensor * rotation.T - tensor)
system, _ = sp.linear_eq_to_matrix(conditions, unknowns)
n_invariants = len(system.nullspace())
assert n_invariants == 2
for invariant in (sp.eye(3), sp.ones(3, 3)):
    assert rotation * invariant * rotation.T == invariant

# The sign convention of zeta: at zeta = 1 shear keeps bond lengths to first order
lengths = np.linalg.norm(strained_bonds(1e-5 * ALL_SHEARS, 1.0), axis=1)
assert np.max(abs(lengths / (np.sqrt(3) / 4) - 1)) < 1e-8

# Deformation potentials from one valley, then predictions for all valleys
along = np.outer(AXES[0], AXES[0])
model = {}
for zeta in (0.0, 0.5):
    xi_d_tb = slope(0, I3 - along, zeta) / 2
    xi_u_tb = slope(0, along, zeta) - xi_d_tb
    assert abs(xi_u_tb) > 0.5
    for v in range(4):
        measured = np.zeros((3, 3))
        for i in range(3):
            for j in range(i, 3):
                pattern = np.zeros((3, 3))
                pattern[i, j] = pattern[j, i] = 1
                value = slope(v, pattern, zeta) / (1 if i == j else 2)
                measured[i, j] = measured[j, i] = value
        predicted = xi_d_tb * I3 + xi_u_tb * np.outer(AXES[v], AXES[v])
        assert np.allclose(measured, predicted, atol=1e-4)
    shear = [slope(v, ALL_SHEARS, zeta) for v in range(4)]
    assert np.ptp(shear[1:]) < 1e-5
    ratio = (shear[0] - np.mean(shear[1:])) / xi_u_tb
    assert abs(ratio - 8 / 3) < 1e-4
    single = [slope(v, XY_SHEAR, zeta) for v in range(4)]
    single_ratio = (single[0] - single[1]) / xi_u_tb
    assert abs(single[0] - single[3]) < 1e-5
    assert abs(single[1] - single[2]) < 1e-5
    assert abs(single_ratio - 4 / 3) < 1e-4
    model[zeta] = (xi_d_tb, xi_u_tb, ratio, single_ratio)
assert abs(model[0.0][1] - model[0.5][1]) > 0.1

# Exact degeneracy at large diagonal strain; inversion symmetry about strained L
spreads = []
for diagonal in ([0.05, 0.05, -0.04], [0.05, 0.01, -0.03]):
    energies = [valley_energy(v, np.diag(diagonal), 0.5) for v in range(4)]
    assert abs(energies[0] - valley_energy(0, 0 * I3, 0.5)) > 1e-3
    spreads.append(np.ptp(energies))
assert max(spreads) < 1e-10
general = np.array([[0.01, 0.004, -0.006], [0.004, -0.02, 0.003],
                    [-0.006, 0.003, 0.005]])
q = np.array([0.11, -0.07, 0.19])
for sign in SIGNS:
    assert np.allclose(levels(np.pi * sign + q, general, 0.5),
                       levels(np.pi * sign - q, general, 0.5), atol=1e-10)

# Worked example: rough typical germanium constants
XI_U, XI_D = 16.0, -7.0                 # eV
C11, C12, C44 = 130.0, 50.0, 70.0       # GPa
STRESS, TEMPERATURE = -1.0, 300.0       # GPa (compression), K
DIAMETER, DENSITY, TILT = 100.0, 1e17, 3.0   # nm, cm^-3, degrees
M_LONG, M_TRANS = 1.6, 0.08             # L-valley masses / electron mass
M_GAMMA, M_DL, M_DT = 0.04, 0.95, 0.20  # Gamma and Delta masses
GAP_GAMMA, GAP_DELTA = 0.14, 0.19       # eV above L without strain
A_GAMMA, A_DELTA, XI_DELTA = -5.0, 5.0, 10.0  # eV; first two relative to L

stiffness = np.zeros((6, 6))
stiffness[:3, :3] = C12 + (C11 - C12) * I3
stiffness[3:, 3:] = C44 * I3


def strain_from_stress(size, axis):
    s = size * np.outer(axis, axis)
    voigt = np.linalg.solve(stiffness, [s[0, 0], s[1, 1], s[2, 2],
                                        s[1, 2], s[0, 2], s[0, 1]])
    x, y, z, yz, xz, xy = voigt
    return np.array([[x, xy / 2, xz / 2], [xy / 2, y, yz / 2],
                     [xz / 2, yz / 2, z]])


def shifts(strain):
    return np.array([XI_D * np.trace(strain) + XI_U * n @ strain @ n
                     for n in AXES])


pillar = strain_from_stress(STRESS, AXES[0])
e = pillar[0, 1]
trace = np.trace(pillar)
assert np.allclose([pillar[0, 1], pillar[1, 2], pillar[0, 2]], STRESS / (6 * C44))
assert np.isclose(trace, STRESS / (C11 + 2 * C12))
pillar_shifts = shifts(pillar)
split = 8 / 3 * XI_U * e
assert np.isclose(pillar_shifts[0] - pillar_shifts[1], split)
assert np.isclose(split, 4 * XI_U * STRESS / (9 * C44))

kT = const.k * TEMPERATURE / const.e
fraction = 1 / (1 + 3 * np.exp(split / kT))

# Biaxial tension on (001), free surface along z
e_par = 0.002
e_perp = -2 * C12 / C11 * e_par
film = np.diag([e_par, e_par, e_perp])
assert abs((stiffness @ [e_par, e_par, e_perp, 0, 0, 0])[2]) < 1e-12
film_trace = np.trace(film)
film_shifts = shifts(film)
assert np.ptp(film_shifts) < 1e-12
assert np.isclose(film_shifts[0], (XI_D + XI_U / 3) * film_trace)

# Sizes of neglected effects
xi_u_tb = model[0.5][1]
tb_split = (valley_energy(0, e * ALL_SHEARS, 0.5)
            - valley_energy(1, e * ALL_SHEARS, 0.5))
nonlinear = tb_split / (8 / 3 * xi_u_tb * e) - 1
confinement = (const.hbar ** 2 * jn_zeros(0, 1)[0] ** 2
               / (2 * M_TRANS * const.m_e * (DIAMETER * 0.5e-9) ** 2) / const.e)

dos_l = np.sqrt(M_LONG) * M_TRANS
n_valley = 2 * dos_l * (const.m_e * const.k * TEMPERATURE
                        / (2 * np.pi * const.hbar ** 2)) ** 1.5 * 1e-6


def fermi_half(eta):
    # x = y**2 removes the square-root endpoint
    return 4 / np.sqrt(np.pi) * quad(
        lambda y: y * y / (1 + np.exp(y * y - eta)), 0, 8)[0]


assert np.isclose(fermi_half(-12), np.exp(-12), rtol=1e-4)
eta_f = brentq(lambda x: n_valley * (fermi_half(x)
               + 3 * fermi_half(x + split / kT)) - DENSITY, -20, 10)
fraction_fd = n_valley * fermi_half(eta_f) / DENSITY

mean_to_lowest = -2 * XI_U * e
gamma_gap = GAP_GAMMA + A_GAMMA * trace + mean_to_lowest
delta_gap = GAP_DELTA + A_DELTA * trace + mean_to_lowest
l_weight = dos_l * (1 + 3 * np.exp(split / kT))
gamma_ratio = M_GAMMA ** 1.5 * np.exp(-gamma_gap / kT) / l_weight
delta_ratio = 6 * np.sqrt(M_DL) * M_DT * np.exp(-delta_gap / kT) / l_weight
film_gamma = GAP_GAMMA + A_GAMMA * film_trace
film_delta = (GAP_DELTA + A_DELTA * film_trace
              + XI_DELTA * (min(e_par, e_perp) - film_trace / 3))

angle = np.radians(TILT)
toward_z = np.array([-1, -1, 2]) / np.sqrt(6)
tilted = np.cos(angle) * AXES[0] + np.sin(angle) * toward_z
tilted_shifts = shifts(strain_from_stress(STRESS, tilted))
tilt_spread = np.ptp(tilted_shifts[1:])
tilt_split = tilted_shifts[0] - np.mean(tilted_shifts[1:])

bands0 = levels(np.pi * SIGNS[0], 0 * I3, 0.5)
bands1 = levels(np.pi * SIGNS[0], pillar, 0.5)
gap0, gap1 = bands0[4] - bands0[3], bands1[4] - bands1[3]

print("TEST MODEL (rough germanium-like tight binding)")
print(f"onsite s, p, s*: {E_S}, {E_P}, {E_X} eV")
print(f"hoppings ss, sp, s*p: {SS}, {SPS}, {XPS} eV")
print(f"hoppings pp sigma, pp pi: {PPS}, {PPP} eV; length power -{POWER}")
print(f"symmetric tensors invariant under threefold axis: {n_invariants}")
for zeta, (xd, xu, ratio, single_ratio) in model.items():
    print(f"zeta={zeta}: Xi_d = {xd:.3f} eV, Xi_u = {xu:.3f} eV")
    print(f"  equal-shear split/(Xi_u e) = {ratio:.5f}")
    print(f"  single-shear split/(Xi_u e) = {single_ratio:.5f}")
print("large strains tested: (5,5,-4)% and (5,1,-3)%")
print(f"largest L spread there: {max(spreads):.1e} eV")
print("PILLAR, STRESS ALONG [111] (rough inputs)")
print(f"Xi_u = {XI_U} eV, Xi_d = {XI_D} eV")
print(f"C11, C12, C44 = {C11}, {C12}, {C44} GPa")
print(f"stress = {STRESS} GPa, temperature = {TEMPERATURE} K")
print(f"tensor shear e = {100*e:.4f} %, engineering = {200*e:.4f} %")
print(f"strain trace = {100*trace:.4f} %")
print(f"[111] shift from shear = {2000*XI_U*e:.2f} meV")
print(f"other-valley shift from shear = {-2000/3*XI_U*e:.2f} meV")
print(f"common shift from trace = {1000*(XI_D+XI_U/3)*trace:.2f} meV")
print(f"split E[111]-E(others) = {1000*split:.2f} meV = {split:.4f} eV")
print(f"kT = {1000*kT:.2f} meV")
print(f"[111] population = {100*fraction:.2f} % (unstrained {100/4:.0f} %)")
print("FILM, BIAXIAL (001)")
print(f"in-plane, normal strain = {100*e_par:.3f}, {100*e_perp:.3f} %")
print(f"strain trace = {100*film_trace:.4f} %")
print(f"common L shift = {1000*film_shifts[0]:.2f} meV")
print(f"L splitting = {1000*np.ptp(film_shifts):.2f} meV")
print("NEGLECTED EFFECTS (estimates)")
print(f"nonlinear change of split, test model, shear alone = {100*nonlinear:.2f} %")
print(f"diameter = {DIAMETER} nm; L masses = {M_LONG}, {M_TRANS} m_e")
print(f"confinement energy of [111] valley = {1000*confinement:.2f} meV")
print(f"electron density = {DENSITY:.1e} cm^-3")
print(f"one-valley effective density = {n_valley:.2e} cm^-3")
print(f"[111] population, Fermi statistics = {100*fraction_fd:.2f} %")
print(f"unstrained Gamma, Delta above L = {GAP_GAMMA}, {GAP_DELTA} eV")
print(f"Gamma, Delta dilation rel. to L = {A_GAMMA}, {A_DELTA} eV")
print(f"Gamma; Delta masses = {M_GAMMA}; {M_DL}, {M_DT} m_e")
print(f"pillar Gamma, Delta above lowest L = {gamma_gap:.3f}, {delta_gap:.3f} eV")
print(f"pillar Gamma/L, Delta/L electrons = {gamma_ratio:.1e}, {delta_ratio:.1e}")
print(f"Delta uniaxial potential = {XI_DELTA} eV")
print(f"film Gamma, lowest Delta above L = {film_gamma:.3f}, {film_delta:.3f} eV")
print(f"stress tilt toward [001] = {TILT} degrees")
print(f"tilted: split from mean of three = {1000*tilt_split:.2f} meV")
print(f"tilted: spread within the three = {1000*tilt_spread:.2f} meV")
print(f"test-model L gap, unstrained = {gap0:.3f} eV")
print(f"test-model L gap change under pillar strain = {100*(gap1/gap0-1):.2f} %")
print("ALL CHECKS PASSED")
```

Printed output:

```
TEST MODEL (rough germanium-like tight binding)
onsite s, p, s*: -5.9, 1.6, 6.4 eV
hoppings ss, sp, s*p: -1.7, 2.37, 2.26 eV
hoppings pp sigma, pp pi: 2.85, -0.82 eV; length power -3
symmetric tensors invariant under threefold axis: 2
zeta=0.0: Xi_d = -5.212 eV, Xi_u = 7.971 eV
  equal-shear split/(Xi_u e) = 2.66667
  single-shear split/(Xi_u e) = 1.33333
zeta=0.5: Xi_d = -4.897 eV, Xi_u = 7.025 eV
  equal-shear split/(Xi_u e) = 2.66667
  single-shear split/(Xi_u e) = 1.33333
large strains tested: (5,5,-4)% and (5,1,-3)%
largest L spread there: 2.0e-15 eV
PILLAR, STRESS ALONG [111] (rough inputs)
Xi_u = 16.0 eV, Xi_d = -7.0 eV
C11, C12, C44 = 130.0, 50.0, 70.0 GPa
stress = -1.0 GPa, temperature = 300.0 K
tensor shear e = -0.2381 %, engineering = -0.4762 %
strain trace = -0.4348 %
[111] shift from shear = -76.19 meV
other-valley shift from shear = 25.40 meV
common shift from trace = 7.25 meV
split E[111]-E(others) = -101.59 meV = -0.1016 eV
kT = 25.85 meV
[111] population = 94.43 % (unstrained 25 %)
FILM, BIAXIAL (001)
in-plane, normal strain = 0.200, -0.154 %
strain trace = 0.2462 %
common L shift = -4.10 meV
L splitting = 0.00 meV
NEGLECTED EFFECTS (estimates)
nonlinear change of split, test model, shear alone = -0.15 %
diameter = 100.0 nm; L masses = 1.6, 0.08 m_e
confinement energy of [111] valley = 1.10 meV
electron density = 1.0e+17 cm^-3
one-valley effective density = 2.54e+18 cm^-3
[111] population, Fermi statistics = 94.36 %
unstrained Gamma, Delta above L = 0.14, 0.19 eV
Gamma, Delta dilation rel. to L = -5.0, 5.0 eV
Gamma; Delta masses = 0.04; 0.95, 0.2 m_e
pillar Gamma, Delta above lowest L = 0.238, 0.244 eV
pillar Gamma/L, Delta/L electrons = 7.5e-06, 8.5e-04
Delta uniaxial potential = 10.0 eV
film Gamma, lowest Delta above L = 0.128, 0.179 eV
stress tilt toward [001] = 3.0 degrees
tilted: split from mean of three = -101.17 meV
tilted: spread within the three = 5.42 meV
test-model L gap, unstrained = 2.419 eV
test-model L gap change under pillar strain = 0.30 %
ALL CHECKS PASSED
```
